# Vibrational excitation of a Si-H bond by a short-lived resonance

## Excitation during an exponentially distributed lifetime

Take a Si-H stretch with a quantum of 0.26 eV and a carrier that is captured at the bond for 1.0 fs on average. The vibrational period is 15.9 fs, so the hydrogen atom has hardly begun to move when a typical carrier leaves, and the mean vibrational excitation left behind is 0.135 quanta. A Poisson distribution with that mean would give four quanta with probability \(e^{-0.135}(0.135)^4/4!\approx1.2\times10^{-5}\). In the model treated here the probability is \(1.0\times10^{-3}\), some 85 times larger. The difference comes from the spread of lifetimes.

### The model

Equations are in Hartree atomic units, \(\hbar=1\); the example uses eV, nm and fs. The neutral bond is a harmonic oscillator with stretch coordinate \(q\), momentum \(p\), reduced mass \(\mu\) and frequency \(\omega\):

\[
H_0=\frac{p^2}{2\mu}+\frac{\mu\omega^2q^2}{2}=\omega\left(b^\dagger b+\tfrac12\right),\qquad q=\frac{b+b^\dagger}{\sqrt{2\mu\omega}} .\tag{1}
\]

It starts in its ground state \(|0\rangle\). While the carrier, an electron or a hole, occupies the resonance, a constant force \(F\) acts along the bond and the force constant is unchanged. The extra potential is \(-Fq\) plus a constant. Constants change only the overall phase or the zero of energy, so they are dropped together with \(\omega/2\):

\[
H'=\omega b^\dagger b-\lambda(b+b^\dagger),\qquad \lambda=\frac{F}{\sqrt{2\mu\omega}} .\tag{2}
\]

The strength of the coupling is measured by

\[
S=\left(\frac{\lambda}{\omega}\right)^2=\frac{F^2}{2\mu\omega^3}.\tag{3}
\]

The minimum of the resonance well lies at \(\Delta=F/(\mu\omega^2)\), and the energy gained by relaxing to it is \(F\Delta/2=F^2/(2\mu\omega^2)=S\omega\). Thus \(S\) is the relaxation energy in units of the quantum.

The resonance has a constant width \(\Gamma\) and lifetime \(\tau=1/\Gamma\). The second parameter is

\[
x=\omega\tau=\omega/\Gamma .\tag{4}
\]

### Why probabilities are averaged over lifetimes

A resonance is a coherent quantum process, and the carrier does not have a definite departure time. The average over departure times must therefore be derived. At total energy \(\varepsilon\), the amplitude for capture in \(|0\rangle\) and release in \(|n\rangle\) is proportional to

\[
G_n(\varepsilon)=\langle n|\left(\varepsilon-H'+\tfrac{i\Gamma}{2}\right)^{-1}|0\rangle .\tag{5}
\]

This form assumes that the couplings into and out of the resonance depend on neither energy nor bond length. Since \(\Gamma>0\), the time integral below converges at its upper limit:

\[
\int_0^\infty dt\,e^{i\varepsilon t}e^{-\Gamma t/2}\langle n|e^{-iH't}|0\rangle=i\,G_n(\varepsilon).\tag{6}
\]

So \(iG_n\) is the Fourier transform of a function that vanishes for \(t<0\). Parseval's theorem equates \(\int d\varepsilon\,|G_n|^2\) to \(2\pi\) times the time integral of the squared modulus of that function. Multiplication by \(\Gamma/2\pi\) gives

\[
\frac{\Gamma}{2\pi}\int_{-\infty}^{\infty}d\varepsilon\,|G_n(\varepsilon)|^2=\int_0^\infty dt\,\Gamma e^{-\Gamma t}\left|\langle n|e^{-iH't}|0\rangle\right|^2\equiv P_n .\tag{7}
\]

The right side is an average over lifetimes with density \(\Gamma e^{-\Gamma t}\). Summing over \(n\) gives one, because the evolution preserves the norm. Hence \(P_n\) is a probability per captured carrier. The probability per passing carrier contains the capture probability as a further factor.

The left side shows what is required: the carriers must cover the whole resonance evenly in energy, and every exit channel must be open. For high \(n\) this coverage must extend well above the centre of the resonance, by more than one width in the example below. For carriers of one sharp energy, the distribution over \(n\) is proportional to \(|G_n(\varepsilon)|^2\) at that energy and is in general different.

### The state at a fixed time

With \(\sqrt S=\lambda/\omega\) (taking \(F>0\)), define \(a=b-\sqrt S\). Expanding the product \(\omega(b^\dagger-\sqrt S)(b-\sqrt S)\) gives \(\omega b^\dagger b-\lambda(b+b^\dagger)+S\omega\), so that

\[
H'=\omega a^\dagger a-S\omega ,\qquad [a,a^\dagger]=1 .\tag{8}
\]

Let \(U=e^{-iH't}\). The operator \(a(t)=U^\dagger aU\) obeys \(\dot a(t)=iU^\dagger[H',a]U=-i\omega a(t)\), because \([a^\dagger a,a]=-a\). Hence \(a(t)=ae^{-i\omega t}\), and in terms of \(b\)

\[
U^\dagger bU=\sqrt S+(b-\sqrt S)e^{-i\omega t}.\tag{9}
\]

Apply this to \(|0\rangle\), for which \(b|0\rangle=0\), and multiply from the left by \(U\):

\[
b\,U|0\rangle=\alpha\,U|0\rangle,\qquad \alpha=\sqrt S\left(1-e^{-i\omega t}\right).\tag{10}
\]

The evolved state is an eigenstate of \(b\), that is, a coherent state. Write it as \(\sum_n c_n|n\rangle\). Since \(b|n+1\rangle=\sqrt{n+1}\,|n\rangle\), equation (10) requires \(\sqrt{n+1}\,c_{n+1}=\alpha c_n\), so \(c_n=\alpha^nc_0/\sqrt{n!}\). Normalization gives \(|c_0|^2=e^{-|\alpha|^2}\). With

\[
u=|\alpha|^2=S(2-2\cos\omega t)=4S\sin^2\frac{\omega t}{2},\tag{11}
\]

the probability of \(n\) quanta at time \(t\) is the Poisson distribution

\[
\left|\langle n|e^{-iH't}|0\rangle\right|^2=\frac{u^ne^{-u}}{n!}.\tag{12}
\]

The mean number \(u\) never exceeds \(4S\). This has a classical reading. An atom released from rest at \(q=0\) in the displaced well swings out to \(2\Delta\), where its energy in the neutral well is \(\tfrac12\mu\omega^2(2\Delta)^2=4S\omega\).

### The average in closed form

Insert (12) in (7) and measure time in lifetimes, \(s=t/\tau\), so that \(\omega t=xs\):

\[
P_n=\frac1{n!}\int_0^\infty ds\,e^{-s}u^ne^{-u},\qquad u=4S\sin^2\frac{xs}{2}.\tag{13}
\]

The integral follows from the moments \(M_m=\int_0^\infty ds\,e^{-s}u^m=(4S)^mI_m\), where \(I_m=\int_0^\infty ds\,e^{-s}\sin^{2m}(xs/2)\). For \(m\ge1\), integrate by parts twice. The boundary terms vanish at infinity because of \(e^{-s}\), and at \(s=0\) because \(\sin^{2m}\) and its first derivative are zero there. Therefore

\[
I_m=\int_0^\infty ds\,e^{-s}\frac{d^2}{ds^2}\sin^{2m}\frac{xs}{2}.\tag{14}
\]

With \(\theta=xs/2\), the second derivative is

\[
\begin{aligned}
&\frac{x^2}{4}\left[2m(2m-1)\sin^{2m-2}\theta\cos^2\theta-2m\sin^{2m}\theta\right]\\
&\quad=\frac{x^2}{4}\left[2m(2m-1)\sin^{2m-2}\theta-4m^2\sin^{2m}\theta\right],
\end{aligned}\tag{15}
\]

where \(\cos^2\theta=1-\sin^2\theta\) and \(2m(2m-1)+2m=4m^2\) were used. Thus \((1+m^2x^2)I_m=\tfrac{x^2}{4}2m(2m-1)I_{m-1}\). Multiplication by \((4S)^m\) turns this into

\[
M_m=\frac{2m(2m-1)Sx^2}{1+m^2x^2}\,M_{m-1},\qquad M_0=1,\tag{16}
\]

and repeated use gives

\[
M_m=\frac{(2m)!\,(Sx^2)^m}{\prod_{j=1}^m(1+j^2x^2)}.\tag{17}
\]

Now expand \(e^{-u}\) in (13) and integrate term by term:

\[
P_n=\frac1{n!}\sum_{k=0}^\infty\frac{(-1)^k}{k!}M_{n+k}.\tag{18}
\]

The exchange of sum and integral is allowed for every \(S\) and \(x\). Since \(0\le u\le4S\), we have \(M_{n+k}\le(4S)^{n+k}\), and the sum of absolute values is at most \((4S)^ne^{4S}/n!\).

The series is a hypergeometric function. Let \((z)_m=z(z+1)\cdots(z+m-1)\), with \((z)_0=1\), and let \(c=1+i/x\). Two factorizations are needed. The even factors of \((2m)!\) multiply to \(2^mm!\) and the odd ones to \(2^m(\tfrac12)_m\), so \((2m)!=4^mm!(\tfrac12)_m\). Also \(1+j^2x^2=x^2(j+i/x)(j-i/x)\), so the product in (17) is \(x^{2m}(c)_m(c^*)_m\). The powers of \(x\) cancel:

\[
M_m=(4S)^m\frac{m!\,(\tfrac12)_m}{(c)_m(c^*)_m}.\tag{19}
\]

Set \(m=n+k\) and split each symbol by \((z)_{n+k}=(z)_n(z+n)_k\); in particular \((n+k)!=n!\,(n+1)_k\). The factor \(n!\) cancels the one in (18), and

\[
\begin{aligned}
P_n&=\frac{(4S)^n(\tfrac12)_n}{|(1+i/x)_n|^2}\sum_{k=0}^\infty\frac{(n+1)_k(n+\tfrac12)_k}{(n+c)_k(n+c^*)_k}\frac{(-4S)^k}{k!}\\
&=\frac{(4S)^n(\tfrac12)_n}{|(1+i/x)_n|^2}\;{}_2F_2\!\left(n+1,\,n+\tfrac12;\;n+1+\tfrac ix,\,n+1-\tfrac ix;\;-4S\right).
\end{aligned}\tag{20}
\]

### Mean and spread

At fixed \(t\) the mean of (12) is \(u\), so the mean after averaging is the first moment:

\[
\langle n\rangle=M_1=\frac{2Sx^2}{1+x^2}.\tag{21}
\]

A Poisson distribution has \(\langle n^2\rangle=u^2+u\) at fixed \(u\). After averaging, the variance is

\[
\langle n^2\rangle-\langle n\rangle^2=M_1+\left(M_2-M_1^2\right).\tag{22}
\]

The bracket is the variance of \(u\) and is positive. The averaged distribution is therefore broader than a Poisson distribution of the same mean, which is the effect met at the start.

### Short and long lifetimes

For \(x\to0\) at fixed \(n\), the term \(k=0\) dominates (18) and the denominators in (17) tend to one:

\[
P_n\to\frac{(2n)!}{n!}(Sx^2)^n\qquad(n\ge1).\tag{23}
\]

One quantum then has probability \(2Sx^2\), proportional to the square of the lifetime. Two corrections limit the law. The denominators depart from one by about \(x^2\sum_{j=1}^nj^2\), roughly \(n^3x^2/3\) for large \(n\). The term \(k=1\), relative to \(k=0\), is \(M_{n+1}/M_n\), roughly \((2n+1)(2n+2)Sx^2\) while \(nx\ll1\). Both must be small.

For any fixed \(x>0\) the law fails at large \(n\). The ratio of its successive values, from \(n-1\) to \(n\), is \(2(2n-1)Sx^2\), which eventually exceeds one. It must not be summed over \(n\).

For \(x\to\infty\) the oscillator completes many periods before release, and the average covers all phases evenly. Then \(c\to1\), \((c)_n\to n!\), and one upper parameter in (20) cancels a lower one:

\[
P_n\to\frac{(4S)^n(\tfrac12)_n}{(n!)^2}\;{}_1F_1\!\left(n+\tfrac12;\,n+1;\,-4S\right).\tag{24}
\]

The mean tends to \(2S\), half the largest value of \(u\). This limit also assumes that the vibration loses no energy during the resonance.

For large \(n\) there is a bound at any lifetime. The function \(u^ne^{-u}\) rises with \(u\) up to \(u=n\). If \(n\ge4S\), its largest accessible value is at \(u=4S\), and

\[
P_n\le\frac{(4S)^ne^{-4S}}{n!}\qquad(n\ge4S).\tag{25}
\]

### Numbers for a Si-H bond

The inputs are rough typical values: \(\hbar\omega=0.26\) eV, \(\Gamma=0.65\) eV as an energy width, and \(F=20\) eV/nm. The reduced mass of H and Si is 0.973 u, and the oscillator length \(\ell=\sqrt{\hbar/\mu\omega}\) is 0.01285 nm. Then

\[
\Delta=\frac{F\ell^2}{\hbar\omega}=\frac{20\times(0.01285)^2}{0.26}\ \text{nm}=0.0127\ \text{nm},\qquad
S=\frac{F\Delta/2}{\hbar\omega}=\frac{0.1271}{0.26}=0.489,
\]

and \(x=0.26/0.65=0.40\). Equation (21) gives \(\langle n\rangle=2(0.489)(0.16)/1.16=0.135\), or 0.035 eV per capture.

The recursion (16) gives \(M_1=0.1348\), \(M_2=0.0772\), \(M_3=0.0742\), and so on. The series (18) for one quantum is

\[
P_1=0.1348-0.0772+0.0371-0.0152+0.0054-0.0016+0.0004-0.0001+\dots\approx0.084 .
\]

The second column below is (20), the third the short-lifetime law (23).

| \(n\) | \(P_n\) | law (23) |
|---|---|---|
| 1 | \(8.36\times10^{-2}\) | 0.156 |
| 2 | \(1.67\times10^{-2}\) | 0.073 |
| 3 | \(4.04\times10^{-3}\) | 0.057 |
| 4 | \(1.02\times10^{-3}\) | 0.063 |
| 5 | \(2.49\times10^{-4}\) | 0.089 |
| 6 | \(5.75\times10^{-5}\) | 0.152 |

The law is already too large by a factor of 1.9 at \(n=1\), because the first correction, \(M_2/M_1=0.57\), is not small. A lifetime of one sixteenth of a period is not short enough for it. Beyond \(n=3\) it rises, as its ratio of successive values predicts, and at \(n=6\) it is about 2650 times too large.

The slow fall of \(P_n\) can be traced to late releases. After one lifetime, \(u=1.955\sin^2(0.2)=0.077\), and (12) gives four quanta with probability \(1.4\times10^{-6}\). After three lifetimes, \(u=0.62\) and the probability is \(3.4\times10^{-3}\), about 2500 times larger, while the exponential weight has dropped only by \(e^2\approx7.4\). High excitation thus comes mainly from carriers that stay much longer than average. The bound (25) gives 0.011 at \(n=6\), far above the actual value, since \(u\) reaches \(4S\) only after \(\pi/x=7.9\) lifetimes.

These values were tested by a calculation that uses neither coherent states nor moments. Both Hamiltonians were diagonalized on a position grid from \(-0.12\) to 0.43 nm with spacing 0.002 nm. With resonance levels \(E_j\), neutral states \(|n\rangle\) and real products \(w_{nj}=\langle n|j\rangle\langle j|0\rangle\), the time integral in (7) becomes

\[
P_n=\sum_{j,k}\frac{w_{nj}w_{nk}}{1+\left[(E_j-E_k)/\Gamma\right]^2}.\tag{26}
\]

Each pair contributes \(1/[1+i(E_j-E_k)/\Gamma]\), and the imaginary parts cancel between \((j,k)\) and \((k,j)\). For \(n=0\) to 6 the results agree with (20) in all six printed digits.

### What the model leaves out

Equation (26) holds for any pair of potentials with discrete levels, so it can also size the neglected effects. The Morse bond used below has unbound states; for it the grid is extended to 1.5 nm, and the end of the grid makes these levels discrete. In each column below one feature is changed and the other inputs are held fixed. "Morse" replaces the neutral well by \(D(1-e^{-aq})^2\) with \(D=3\) eV and the same curvature, under the same stretching force. "Softer" lowers the frequency of the resonance well by 20 %. "Sharp" uses (5) at the single energy \(\varepsilon=\langle0|H'|0\rangle\), normalized over all \(n\).

| \(n\) | Morse | softer | sharp |
|---|---|---|---|
| 1 | 0.084 | 0.084 | 0.139 |
| 3 | \(5.1\times10^{-3}\) | \(6.9\times10^{-3}\) | \(5.1\times10^{-3}\) |
| 6 | \(2.4\times10^{-4}\) | \(5.5\times10^{-4}\) | \(7.0\times10^{-6}\) |

The two changes in the shape of the wells alter \(P_1\) by less than 1 %, but raise \(P_6\) by factors of 4 and 10. The sharp energy chosen here raises \(P_1\) by a factor of 1.7 and lowers \(P_6\) by a factor of 8; at other sharp energies the changes can have the opposite sign. For carriers spread evenly over the resonance and wells that differ from the model by about this much, the harmonic formula is thus useful for one or two quanta, and gives no more than an order of magnitude at six.

For breaking the bond in a single capture it fails. From the Morse ground level, dissociation needs 2.87 eV. This is just over 11 harmonic quanta, so at least 12 are needed, and (20) gives \(2.0\times10^{-9}\) for 12 or more. The Morse bond dissociates with probability \(5.9\times10^{-7}\) under the stretching force, about 290 times more, and \(2.8\times10^{-9}\) under a compressing force of equal size. The factor 290 depends strongly on the rounding up to 12: since \(u\le4S\), equation (13) gives \(P_n\le(4S/n)P_{n-1}\), so counting from 11 quanta would raise the harmonic value at least sixfold. The harmonic result does not depend on the sign of \(F\); the anharmonic one does. Under the stretching force, the barrier that remains in the tilted Morse curve lies below the mean starting energy, so the atom can escape over it while the carrier stays. Escape is not certain even then, because the well behind the barrier can hold back part of the wave packet. This low barrier is not the source of the large factor: at 17 and 14 eV/nm the barrier lies above the mean starting energy, yet the Morse value exceeds the harmonic count from 12 quanta by still more, about 540 and 970 times. Even the Morse values assume that the force stays constant out to large stretch, which a real resonance need not satisfy.

Temperature matters little here. At 400 K the first excited level holds a fraction \(5.3\times10^{-4}\) of the bonds. Thermal starting levels raise the probability of ending at \(n=1\) by 0.4 %, at \(n=6\) by 0.8 %, and at 12 or more by 3 %.

For Si-H bonds at a silicon surface or a Si/SiO\(_2\) interface, a stretch quantum near 0.26 eV and a bond energy of roughly 3 eV are of realistic size. The bond energy depends on the environment (in silane it is close to 4 eV), and the bond-breaking values above are sensitive to it: by \(P_n\le(4S/n)P_{n-1}\), each further quantum needed beyond 12 lowers the harmonic value more than sixfold. The width and the force are much less certain and vary with the site and the carrier. Halving \(\Gamma\) at fixed force gives \(x=0.8\) and raises \(\langle n\rangle\) from 0.135 to 0.38. Carriers in a working device do not cover the resonance evenly in energy; the "sharp" column shows the change at the centre of the resonance only. Off centre it can be far larger: for a sharp energy one width below the centre \(P_6\) is about 6000 times smaller than (20), and one width above it is about 7 times larger. Three further effects have not been sized: a width that depends on bond length, coupling to bending modes, and capture of another carrier before the vibration has relaxed. In the last case the bond no longer starts in \(|0\rangle\), and a bond-breaking rate requires the populations of all levels, with \(P_n\) supplying only the steps that start from the ground state. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Vibrational quantum (rough Si-H value): 0.26 eV
Resonance width (rough): 0.65 eV
Added force on the bond (rough): 20.0 eV/nm
Reduced mass: 0.9731 u
Oscillator length: 0.01285 nm
Displacement of the resonance well: 0.01271 nm
Relaxation energy: 0.1271 eV
S: 0.4888 (no unit)
x = quantum/width: 0.4000 (no unit)
Resonance lifetime: 1.0126 fs
Vibrational period: 15.906 fs
Largest mean number of quanta at any time, 4S: 1.9553
Mean quanta per capture: 0.13485
Mean energy per capture: 0.03506 eV
Probabilities per capture (no unit):
n  closed_form  grid  short_lifetime_law
0  8.94323e-01  8.94323e-01  1.00000e+00
1  8.36382e-02  8.36382e-02  1.56425e-01
2  1.66605e-02  1.66605e-02  7.34064e-02
3  4.03877e-03  4.03877e-03  5.74130e-02
4  1.01800e-03  1.01800e-03  6.28658e-02
5  2.49267e-04  2.49267e-04  8.85041e-02
6  5.74626e-05  5.74626e-05  1.52287e-01
Neglected effects, probabilities per capture (no unit):
n  Morse_stretch  Morse_compress  softer_well  sharp_energy
0  8.906e-01  8.923e-01  8.852e-01  8.258e-01
1  8.359e-02  8.391e-02  8.379e-02  1.393e-01
2  1.798e-02  1.748e-02  1.912e-02  2.903e-02
3  5.104e-03  4.510e-03  6.863e-03  5.053e-03
4  1.680e-03  1.260e-03  2.790e-03  6.941e-04
5  6.100e-04  3.656e-04  1.219e-03  7.673e-05
6  2.390e-04  1.092e-04  5.522e-04  7.027e-06
Morse well depth (rough): 3.00 eV
Number of bound Morse levels: 23
Frequency ratio of softer well: 0.80
First Morse level spacing: 0.2487 eV
Bond energy from the ground level: 2.8714 eV
Harmonic quanta needed to reach it: 12
Harmonic probability of at least that many: 2.016e-09
Morse dissociation probability, stretching force: 5.884e-07
Morse dissociation probability, compressing force: 2.798e-09
Temperature: 400 K
Thermal population of first excited level: 5.296e-04
Thermal/cold ratio, ending at n = 1: 1.00428
Thermal/cold ratio, ending at n = 6: 1.00772
Thermal/cold ratio, ending at n >= 12: 1.03238
```
